Two-Thirds Power Law for Field-Induced Entropy at a Continuous Ferroelectric Transition

**Definitions and conventions**

P is the component of polarization along the polar axis, E ≥ 0 the electric field along that axis and T the absolute temperature. Energies and entropies are per unit volume. The ferroelectric is uniform. Its mechanical conditions are fixed: constant stress, or constant in-plane strain and zero out-of-plane stress for a film held by its substrate. The coefficients belong to the chosen conditions, and the free energy is

f(P,T,E) = f0(T) + a P²/2 + b P⁴/4 + c P⁶/6 − E P, (1)

a = a0(T − T0), a0 > 0, b > 0, c ≥ 0.

The coefficients a0, b and c do not depend on temperature unless stated otherwise. The smooth function f0(T) holds the part of the free energy that depends on neither P nor E. The equilibrium P minimizes f, and the minimum value is F(T,E). The entropy is S = −(∂F/∂T) at fixed E, and the isothermal entropy change is

ΔS(T,E) = S(T,E) − S(T,0).

A negative ΔS is an entropy reduction of size |ΔS|. Where a state at zero field has two equivalent polarizations ±P, the one along the coming field is taken; this is called the poled state.

**Theorem.** At T = T0 and for E → 0+,

ΔS = −(a0/2) (E/b)^(2/3) [1 + O(E^(2/3))]. (2)

For c = 0 the bracket equals 1 at every field within the model.

**Lemma 1 (the equilibrium state).** For E > 0 the free energy has one minimizer. It is positive and is the only positive root of

a P + b P³ + c P⁵ = E. (3)

Proof. Since b > 0 and c ≥ 0, f grows without limit at large |P|, so a minimum exists. For P > 0, f(−P) − f(P) = 2EP > 0, so the minimizer is not negative. It is not zero either, because ∂f/∂P = −E < 0 there. It is therefore a positive root of ∂f/∂P = 0, which is (3). Dividing (3) by P gives

a + b P² + c P⁴ = E/P.

On P > 0 the left side rises strictly from a to infinity and the right side falls strictly from infinity to zero. They cross once. ∎

At this root the curvature is positive. Using the last equation to replace a,

∂²f/∂P² = a + 3bP² + 5cP⁴ = E/P + 2bP² + 4cP⁴ > 0,

so P(T,E) is a differentiable function of T for E > 0.

**Lemma 2 (the entropy).** For E > 0, and also at E = 0, T = T0,

S = −f0′(T) − a0 P²/2. (4)

Proof. For E > 0 the chain rule gives

dF/dT = ∂f/∂T + (∂f/∂P)(∂P/∂T).

The second term vanishes because ∂f/∂P = 0 at equilibrium. In (1) only f0 and a depend on T, so ∂f/∂T = f0′ + a0P²/2. The minus sign in the definition of S gives (4).

The point E = 0, T = T0 needs separate care, since P(T,0) is not differentiable there. For T ≥ T0 the minimum is at P = 0 and F = f0. For T < T0, dropping the nonnegative c term can only lower the energy, and the minimum of aP²/2 + bP⁴/4 lies at P² = −a/b with value −a²/(4b). Hence

−a0²(T − T0)²/(4b) ≤ F(T,0) − f0(T) ≤ 0.

A quantity held between zero and a parabola touching zero at T0 has zero derivative there. So S(T0,0) = −f0′(T0), which is (4) with P = 0. ∎

**Proof of the theorem**

At T0 the coefficient a is zero. Define p = (E/b)^(1/3), so that E = bp³. Equation (3) becomes

P³ (1 + cP²/b) = p³.

Raising both sides to the power 2/3 and solving for P²,

P² = p² (1 + cP²/b)^(−2/3).

The bracket on the right is at least 1, so P² ≤ p², and P tends to zero with the field. Expanding the bracket, and replacing P² by p² inside the first correction, gives

P² = p² [1 − (2/3) c p²/b + O(p⁴)]. (5)

By Lemma 2, f0′ cancels in the difference, and ΔS = −a0P²/2. Inserting (5) with p² = (E/b)^(2/3) gives (2). If c = 0, then P = p with no expansion. ∎

The exponent has a simple origin. The linear restoring term is absent at T0, so the field works against the cubic term alone and P grows as E^(1/3). The entropy is even in P and starts with P², which doubles the exponent.

**Second proof, for c = 0, by the Maxwell relation**

Since ∂F/∂E = −P and ∂F/∂T = −S, equality of the mixed derivatives gives (∂S/∂E)_T = (∂P/∂T)_E. Differentiating aP + bP³ = E with respect to T at fixed E,

a0 P + (a + 3bP²)(∂P/∂T)_E = 0.

At T0, where a = 0 and P = (E/b)^(1/3),

(∂P/∂T)_E = −a0/(3bP) = −a0/(3 b^(2/3) E^(1/3)).

This diverges at zero field, but its integral converges:

ΔS = −[a0/(3b^(2/3))] (3/2) E^(2/3) = −(a0/2)(E/b)^(2/3).

**Remark 1 (a temperature-dependent b)**

Let b gain a term b′(T − T0). At T0 the polarization is unchanged, but ∂f/∂T gains b′P⁴/4, so ΔS gains −b′P⁴/4. This is of order E^(4/3). Relative to the leading term it is b′P²/(2a0), which vanishes as E → 0. The exponent 2/3 survives.

**Proposition (away from T0, with c = 0)**

Let δ = T − T0, and define the temperature scale t_E = bp²/a0, which grows as E^(2/3). Writing P = py and s = δ/t_E, equation (3) becomes

y³ + s y = 1.

For small |s|, put y = 1 + u. To first order 3u + s = 0, so y² = 1 − 2s/3. Above T0 the initial polarization is zero and

ΔS = −(a0p²/2)[1 − (2/3)δ/t_E + …].

Below T0 the poled state already has P_s² = a0|δ|/b = p²|s|, which must be subtracted from P²:

y² − |s| = 1 + 2|s|/3 − |s| = 1 − |s|/3.

The entropy reduction is therefore smaller on both sides of T0, by different slopes.

The opposite limit is a fixed δ and a vanishing field. Above T0 the linear term dominates, P ≈ E/a, and

ΔS ≈ −E²/(2a0δ²).

Below T0, write P = P_s + η. The curvature at P_s is a + 3bP_s² = 2|a|, so η ≈ E/(2|a|), and

ΔS ≈ −a0P_sη = −P_sE/(2|δ|).

The exponents are now 2 and 1. Numerical minimization of f, with the coefficients of the example below, gives 2.000 at 20 K above T0 and 0.996 at 20 K below it, between 0.1 and 1 kV/cm. The two-thirds law thus requires |δ| much smaller than t_E.

**Remark 2 (the role of b)**

If b = 0 and c > 0, the transition is tricritical. At T0, cP⁵ = E, and

ΔS = −(a0/2)(E/c)^(2/5).

If b < 0 and c > 0, the transition is first order. At coexistence the polar state satisfies ∂f/∂P = 0 and has the same energy as P = 0. With x = P², these two conditions at zero field are

a + bx + cx² = 0,
a + bx/2 + cx²/3 = 0.

Subtraction gives bx/2 + 2cx²/3 = 0, so x = 3|b|/(4c). An arbitrarily small field makes the polar state the lower one, and starting from the nonpolar phase the equilibrium entropy falls by the finite amount 3a0|b|/(8c). No power law starts from zero in that case.

**Remark 3 (a microscopic mean-field model)**

Consider two-state dipoles with mean alignment m, each feeling the average of the others. At the transition m = tanh(m + h), where h > 0 is the amount by which the field lowers the energy of a dipole aligned with it, divided by kT. Inverting, artanh m = m + h. Since artanh m = m + m³/3 + …, the linear terms cancel and m ≈ (3h)^(1/3).

The mixing entropy per dipole is

S = −k[(1+m)/2 ln((1+m)/2) + (1−m)/2 ln((1−m)/2)].

Its derivative is dS/dm = −k artanh m ≈ −km, so ΔS ≈ −km²/2 = −(k/2)(3h)^(2/3). Solving for m numerically with h from 10⁻⁸ to 10⁻⁶ and evaluating the full mixing entropy gives a fitted exponent of 0.66666. The law therefore also holds in a model where the entropy comes from counting states.

**Remark 4 (where mean-field theory stops)**

Add a gradient energy g|∇P|²/2. At T0 with c = 0, a fluctuation of wave number q has stiffness 3bP² + gq² = g(q² + 1/ξ²), where ξ² = g/(3bP²). Equipartition gives a mean square fluctuation kT/[g(q² + 1/ξ²)] per mode and unit volume. At zero field 1/ξ = 0, so the field suppresses the mean square fluctuation by

(kT/g) ∫ d³q/(2π)³ [1/q² − 1/(q² + 1/ξ²)]
= [kT/(2π²g)] ∫₀^∞ dq (1/ξ²)/(q² + 1/ξ²)
= kT/(4πgξ).

Its ratio to P² is r = kT/(4πgξP²). Because 1/ξ is proportional to P, r varies as 1/P, that is, as E^(−1/3). Mean-field theory needs r to be small, so the limit E → 0 in the theorem is a limit within the model; in a material with these short-range fluctuations the law can hold only above some field. Dipolar forces add a nonnegative stiffness A to each mode. With K = gq² and M = g/ξ², the difference 1/K − 1/(K+M) is replaced by M/[(K+A)(K+A+M)], which is no larger. For a bulk crystal the isotropic estimate is then on the high side. A thin film between ideal electrodes differs. Modes uniform across the thickness d carry no unscreened charge, so A = 0 for them, and they are two-dimensional. Their suppressed fluctuation is kT/(4πgd) · ln[1 + (L/(2πξ))²], which grows with the lateral size L. The bulk formula is therefore not an upper bound for a film. Note also that averaging bP³ over the fluctuations adds 3bP times their mean square, so the relative correction to (3) is 3r rather than r.

**Worked example: parameters of a hafnia-like film**

Take a film 10 nm thick with T0 = 600 K, a0 = 5.0×10⁶ J m C⁻² K⁻¹, b = 4.0×10¹⁰ J m⁵ C⁻⁴ and c = 0. At 1 MV/cm = 10⁸ V/m,

P = (10⁸/4.0×10¹⁰)^(1/3) = 0.1357 C/m² = 13.57 μC/cm².

ΔS = −(5.0×10⁶/2)(0.1357)² J/(m³ K) ≈ −46 mJ/(cm³ K).

Minimizing f numerically and differentiating the minimum with respect to T gives −46.05 mJ/(cm³ K), and so does numerical integration of (∂P/∂T)_E. Between 1 kV/cm and 1 MV/cm the fitted exponent is 0.66667. At 0.125 MV/cm the reduction is 11.5 mJ/(cm³ K): a field eight times smaller gives a reduction four times smaller, since 8^(2/3) = 4.

The heat released at constant temperature is 600 K × 0.04605 J/(cm³ K) = 27.6 J/cm³. If the field is instead applied adiabatically, the background entropy must rise by what the polarization loses. With a constant background heat capacity C = 3.3 J/(cm³ K), a rough value,

C ln(T/T0) = a0 P(T,E)²/2.

Replacing the logarithm by (T − T0)/T0 and holding P at its value at T0 gives a heating of 27.6/3.3 ≈ 8.4 K. The full equation gives 8.1 K. Warming by 8.1 K lowers P² by about (2/3)(8.1/147) = 3.7 %, since t_E = 147 K here, while the logarithm raises the heating by about 0.7 %; the net change is the 3 % seen. This is the heating without heat loss; a 10 nm film on electrodes and a substrate passes heat to them quickly and would warm less.

**Size of the neglected effects**

Each effect below is added alone, at 1 MV/cm. Percentages are changes in |ΔS| relative to 46 mJ/(cm³ K), and the extra coefficients are rough assumptions.

- With c = 2×10¹¹ J m⁹ C⁻⁶ the change is −5.4 %. With b′ = 4×10⁷ J m⁵ C⁻⁴ K⁻¹ it is +7.4 %.
- An offset of 10 K gives −4.5 % above T0 and −2.2 % below. Grains whose T0 values have a Gaussian spread of 30 K, all poled and in the same field, give −7.7 %. At lower fields t_E shrinks and the spread matters more.
- A dead layer of thickness d_i = 0.5 nm and relative permittivity ε_i = 30 takes part of the voltage V. Treating P as the whole displacement, the field in a film of thickness d is V/d − P d_i/(ε₀ε_i d). The last term adds d_i/(ε₀ε_i d) to a and lowers the transition of the uniform film by about 38 K. At the original T0, with V/d held at 1 MV/cm, the change is −16 %. At the lowered transition a vanishes again and (2) returns with V/d in place of E. A background relative permittivity of 25 in the film, left out here, would turn the −16 % into −18 % and raise the layer fields quoted next by about 0.5 MV/cm. Domain formation is excluded by assumption; it can set in above the lowered transition if the gradient coefficient is a few times smaller than the value used below. The field inside the dead layer, P/(ε₀ε_i), is about 4.7 MV/cm at the original T0 and 5.1 MV/cm at the lowered transition. Both values exceed the breakdown field assumed below for the film, so both cases require a layer that withstands more than the film does.
- With g = 5×10⁻¹⁰ J m³ C⁻², ξ = 0.48 nm and r = 15 %. This is a measure of size, not a signed correction to ΔS, and ξ is so near atomic distances that the continuum integral is itself rough. The ratio reaches one at 0.15³ × 1 MV/cm ≈ 3.4 kV/cm. Mean-field theory needs r much smaller than one, so in this estimate it fails well above that field. The correction 3r to (3) is 45 % at 1 MV/cm and reaches one near 90 kV/cm, and r falls to 10 % only at 3.4 MV/cm. In a bulk crystal dipolar forces reduce the ratio. In a 10 nm film the thickness-uniform modes of Remark 4 raise it: for a lateral size of 1 μm and free surfaces, the isotropic sum over modes gives r = 21 % at 1 MV/cm and r = 1 at about 29 kV/cm, and the uniform modes alone reach one at about 16 kV/cm.
- The field is 25 % of an assumed breakdown field of 4 MV/cm. A leakage current of 10⁻³ A/cm² dissipates 10³ W/cm³, which reaches 1 % of the released heat in 0.28 ms. A slow measurement would need a correction for it.
- At 300 K, in the same field and starting from the poled state, the change is −39 %. The film is then already ordered, and the field adds less to P².

**Comparison with real films**

The parameters give a spontaneous polarization of 19 μC/cm² and an intrinsic coercive field of 1.1 MV/cm at 300 K, within the rough range of ferroelectric films based on HfO2. Real switching proceeds through domains, so agreement in coercive field does not validate the coefficients. The quantity that governs ΔS through the Maxwell relation agrees poorly. The model's pyroelectric coefficient at 300 K is dP_s/dT = −P_s/(2|δ|) ≈ −320 μC/(m² K), several times the values of some tens of μC/(m² K) typically reported for such films, so the model probably overstates the entropy response near room temperature. The transition temperature of such films depends strongly on composition and processing; 600 K is a chosen value. Continuity is a doubtful assumption, since transitions in hafnia can be first order or smeared. The assumed smearing costs 8 % at 1 MV/cm in this example, and more at lower fields. A first-order transition changes the law itself: by Remark 2 the response at coexistence, starting from the nonpolar phase, begins with a finite jump, and a stronger field then adds to it. The value 46 mJ/(cm³ K) therefore describes an idealized continuous transition and does not predict the response of a particular film. The remaining values are in the numerical output.

Numbers as computed

```
Transition temperature T0: 600 K
Coefficient a0: 5.00e+06 J m C^-2 K^-1
Coefficient b: 4.00e+10 J m^5 C^-4
Film thickness: 10.0 nm
Applied field: 1.00 MV/cm
Heat capacity, rough: 3.30 J/(cm3 K)
Spontaneous P at 300 K: 19.36 uC/cm2
Intrinsic coercive field at 300 K: 1.118 MV/cm
P at T0 and applied field: 13.57 uC/cm2
dP/dT at T0 and field: -0.0307 uC/(cm2 K)
Entropy change, minimized energy: -46.050 mJ/(cm3 K)
Entropy change, power law: -46.050 mJ/(cm3 K)
Entropy change, Maxwell: -46.050 mJ/(cm3 K)
Isothermal heat released: 27.63 J/cm3
Adiabatic heating, simple estimate: 8.37 K
Adiabatic heating, self-consistent: 8.12 K
Entropy change at 0.125 MV/cm: -11.513 mJ/(cm3 K)
Entropy change at 0.500 MV/cm: -29.010 mJ/(cm3 K)
Entropy change at 1.000 MV/cm: -46.050 mJ/(cm3 K)
Entropy change at 2.000 MV/cm: -73.100 mJ/(cm3 K)
Fitted exponent at T0: 0.66667 (no unit)
Fitted exponent, two-state dipoles: 0.66666 (no unit)
Low-field exponent, T0+20 K: 2.000 (no unit)
Low-field exponent, T0-20 K: 0.996 (no unit)
Tricritical exponent: 0.4002 (no unit)
Temperature scale t_E: 147.4 K
Assumed c: 2.0e+11 J m^9 C^-6
Change in |Delta S| from c: -5.4 %
Assumed db/dT: 4.0e+07 J m^5 C^-4 K^-1
Change in |Delta S| from db/dT: 7.4 %
Assumed temperature offset: 10 K
Change in |Delta S|, above T0: -4.5 %
Change in |Delta S|, below T0: -2.2 %
Assumed grain spread of T0: 30 K
Change in |Delta S| from spread: -7.7 %
Assumed dead-layer thickness: 0.5 nm
Assumed dead-layer permittivity: 30 (relative)
Dead-layer lowering of transition: 37.6 K
Change in |Delta S| at T0, dead layer: -16.3 %
Assumed gradient coefficient: 5.0e-10 J m^3 C^-2
Correlation length in field: 0.476 nm
Suppressed fluctuation / P squared: 15.0 %
Field where that ratio is one: 3.41 kV/cm
Assumed breakdown field: 4.0 MV/cm
Applied / breakdown field: 25 %
Assumed leakage current: 1.0e-03 A/cm2
Time for 1% leakage heat: 0.276 ms
Change in |Delta S| at 300 K, poled: -38.6 %
```
